\section*{Eutectic in an alloy that should freeze as a single phase?}

I am modelling the freezing of a Mg-9Al casting alloy, treated as a binary with a straight liquidus, a constant partition ratio $k$ and a eutectic. The lever rule tells me that my model alloy becomes completely solid before the liquid reaches the eutectic composition. The Scheil--Gulliver formula gives me a finite amount of eutectic for the same input.

How is the Scheil--Gulliver path derived, and where does the eutectic fraction come from? What changes if there is a second solute, and what if one solute is an interstitial that diffuses quickly through the solid? I would like to see every step, and numbers for my alloy at the end.

\section*{Answer}

The two rules impose different constraints on the solid. The lever rule lets all of the solid exchange solute with the liquid. The Scheil--Gulliver rule lets solute cross the interface as a layer freezes, and then locks the layer. Both follow from a solute balance.

\subsection*{1. Premises and conventions}

\begin{itemize}
\item The sample is closed, its pressure is fixed and its temperature is uniform. It is cooled so that the solid grows and never remelts.
\item The liquid is mixed, so it has one composition at each moment.
\item Substitutional solutes do not diffuse in the solid.
\item The interface is in local equilibrium: each component has the same chemical potential in the liquid and in the layer that is just forming. Curvature and interface kinetics are left out.
\item Up to the eutectic, one solid phase forms, the primary phase $\alpha$.
\end{itemize}

Let $f_s$ be the solid fraction and $1-f_s$ the liquid fraction, both by mass of solvent plus substitutional solutes. The content $C$ of a solute in a phase is its mass divided by the mass of solvent plus substitutional solutes in that phase. Without interstitials, $C$ is the ordinary mass fraction. With them, this convention ensures that an interstitial moving between the phases does not alter $f_s$.

Equality of the chemical potentials fixes a tie line between the liquid content $C_L$ and the content $C_S^*$ of the new layer. The partition ratio is
\begin{equation}
k=\frac{C_S^*}{C_L},\qquad 0<k<1,
\label{eq:k}
\end{equation}
and I take it as constant along the whole path.

\subsection*{2. The Scheil--Gulliver path}

Per unit mass of alloy, the liquid holds the solute mass $(1-f_s)C_L$. When the solid fraction grows by $df_s$, the new layer takes away $C_S^*\,df_s=kC_L\,df_s$. The older layers are locked and exchange nothing, so
\begin{equation}
d\left[(1-f_s)C_L\right]=-kC_L\,df_s .
\label{eq:balance}
\end{equation}
The product rule turns the left side into $(1-f_s)\,dC_L-C_L\,df_s$. Collecting the terms in $df_s$ gives
\begin{equation}
(1-f_s)\,dC_L=(1-k)C_L\,df_s
\quad\Longrightarrow\quad
\frac{dC_L}{C_L}=(1-k)\frac{df_s}{1-f_s}.
\label{eq:ode}
\end{equation}
Freezing starts at $f_s=0$ with $C_L=C_0$, the content of the alloy. Integrating from there, with $k$ constant,
\begin{equation}
\ln\frac{C_L}{C_0}=-(1-k)\ln(1-f_s),
\end{equation}
and therefore
\begin{equation}
\boxed{C_L=C_0(1-f_s)^{k-1}},\qquad C_S^*=kC_0(1-f_s)^{k-1}.
\label{eq:scheil}
\end{equation}

The total solute confirms this. The layers frozen up to $f_s$ contain
\begin{equation}
\int_0^{f_s}kC_0(1-x)^{k-1}\,dx=C_0\left[1-(1-f_s)^k\right],
\label{eq:solid}
\end{equation}
while the liquid contains $(1-f_s)C_L=C_0(1-f_s)^k$. The sum is $C_0$ at every stage.

\subsection*{3. Solid fraction as a function of temperature}

Let the liquidus be a straight line of slope $-m$, with $m>0$, starting at the melting temperature $T_m$ of the pure solvent:
\begin{equation}
T=T_m-mC_L .
\label{eq:liquidus}
\end{equation}
Freezing begins at $T_L=T_m-mC_0$. Dividing $T_m-T=mC_L$ by $T_m-T_L=mC_0$ removes the slope, and \eqref{eq:scheil} then gives
\begin{equation}
\frac{T_m-T}{T_m-T_L}=\frac{C_L}{C_0}=(1-f_s)^{k-1}.
\end{equation}
Raising both sides to the power $1/(k-1)$ isolates the liquid fraction:
\begin{equation}
\boxed{f_s=1-\left(\frac{T_m-T}{T_m-T_L}\right)^{1/(k-1)}} .
\label{eq:fsT}
\end{equation}
The bracket is 1 at $T_L$ and grows on cooling. Its exponent is negative, so $f_s$ starts at 0 and rises. The formula holds from $T_L$ down to the eutectic temperature $T_E$.

\subsection*{4. The eutectic fraction}

Let $C_0<C_E$, where $C_E$ is the eutectic composition. Because $k-1$ is negative, $C_L$ in \eqref{eq:scheil} grows without bound as $f_s\to1$. It must therefore pass $C_E$ while some liquid is left, however small $C_0>0$ may be. Setting $C_L=C_E$ gives the liquid fraction at that moment:
\begin{equation}
\boxed{f_E=\left(\frac{C_E}{C_0}\right)^{1/(k-1)}=\left(\frac{C_0}{C_E}\right)^{1/(1-k)}} .
\label{eq:fE}
\end{equation}

Next, this liquid has to freeze as eutectic. I assume that the second solid phase $\beta$ nucleates without undercooling. Liquid, $\alpha$ and $\beta$ are then in local equilibrium at the interface. For two components and three phases at fixed pressure, the phase rule leaves $2-3+1=0$ degrees of freedom, so the temperature stays at $T_E$ and the liquid stays at $C_E$. Let $\bar C$ be the mean content of the two-phase deposit. The solute balance reads
\begin{equation}
d\left[(1-f_s)C_E\right]=-C_E\,df_s=-\bar C\,df_s
\quad\Longrightarrow\quad \bar C=C_E .
\end{equation}
The remaining liquid thus turns completely into a mixture of mean composition $C_E$. Note that $f_E$ counts this whole mixture, $\alpha$ and $\beta$ together, and is not the fraction of $\beta$ alone.

The share of the alloy's solute that ends up in the eutectic is
\begin{equation}
\frac{f_EC_E}{C_0}=\left(\frac{C_0}{C_E}\right)^{1/(1-k)-1}=\left(\frac{C_0}{C_E}\right)^{k/(1-k)} .
\label{eq:share}
\end{equation}
The primary phase holds the rest, so its mean content is $(C_0-f_EC_E)/(1-f_E)$.

\subsection*{5. A second substitutional solute}

Let $A$ and $B$ be two substitutional solutes with constant ratios $k_A$ and $k_B$, both between 0 and 1. Each obeys its own balance \eqref{eq:balance}, and both share the same $f_s$. Equation \eqref{eq:ode} becomes
\begin{equation}
d\ln C_A=-(1-k_A)\,d\ln(1-f_s),\qquad
d\ln C_B=-(1-k_B)\,d\ln(1-f_s),
\end{equation}
where $C_A$ and $C_B$ are contents of the liquid. Dividing the second equation by the first eliminates the solid fraction:
\begin{equation}
\frac{d\ln C_B}{d\ln C_A}=\frac{1-k_B}{1-k_A}.
\end{equation}
The right side is constant, so integration from the alloy composition $(C_{A0},C_{B0})$ gives
\begin{equation}
\boxed{\frac{C_B}{C_{B0}}=\left(\frac{C_A}{C_{A0}}\right)^{(1-k_B)/(1-k_A)}} .
\label{eq:ternary}
\end{equation}
This is the path of the liquid across the ternary diagram, a straight line in logarithmic coordinates. It holds while $\alpha$ is the sole solid that forms. The liquidus surface does not enter its shape; it assigns a temperature to each point of the path.

\subsection*{6. A fast interstitial}

Now let a solute $I$ diffuse through the solid quickly compared with the growth of the solid. Its chemical potential is then uniform in the whole solid, and equal to that in the liquid. I also assume that its activity coefficient in the solid does not depend on the local content of the other solutes. A uniform chemical potential then means a uniform content, $k_IC_I$, where $C_I$ is the content of the liquid and $k_I$ is constant with $0<k_I<1$.

The old layers are no longer locked for $I$, so the balance runs over the entire solid:
\begin{equation}
C_{I0}=f_s\,k_IC_I+(1-f_s)C_I=\left[1-(1-k_I)f_s\right]C_I .
\end{equation}
Solving for the liquid content gives the lever form
\begin{equation}
\boxed{C_I=\frac{C_{I0}}{1-(1-k_I)f_s}} .
\label{eq:lever}
\end{equation}
At $f_s=1$ it ends at the finite value $C_{I0}/k_I$, whereas \eqref{eq:scheil} diverges there.

At equal $k$ and equal $f_s$ the locked solute enriches the liquid more. The function $(1-f_s)^{1-k}$ is strictly concave in $f_s$, because its exponent lies between 0 and 1. It therefore lies below its tangent at $f_s=0$:
\begin{equation}
(1-f_s)^{1-k}<1-(1-k)f_s,\qquad 0<f_s<1 .
\label{eq:bernoulli}
\end{equation}
Taking reciprocals reverses the inequality and yields the claim. Expanding both forms about $f_s=0$, the terms of first order agree, and the relative contents $C_L/C_0$ first differ by $\tfrac12k(1-k)f_s^2$.

\subsection*{7. Why your two calculations disagree}

Applying the lever rule to aluminium means using \eqref{eq:lever} for it, as if it too were mixed throughout the solid. The liquid then ends at $C_0/k$. If $C_0<kC_E$, this end lies below $C_E$, and no eutectic forms. With a locked solid, \eqref{eq:fE} gives $f_E>0$ for the same alloy.

The locked result is a constrained equilibrium, and its Gibbs energy shows the driving force that remains. Let $h(C)$ be the lower convex hull of the Gibbs energy per unit mass of the binary solid at $T_E$, with surface and strain energy left out. Up to $kC_E$ it follows the curve of $\alpha$, which I take as smooth and strictly convex. From $kC_E$ to the composition of $\beta$ it follows the common tangent. Each primary layer has the energy $h(C_S^*)$, and the eutectic mixture has $h(C_E)$.

Draw the tangent to $h$ at $C_0$, with slope $s$. Convexity requires
\begin{equation}
h(C)\ge h(C_0)+s\,(C-C_0)
\end{equation}
for every part of the solid. Averaged over the mass, the term in $s$ vanishes, since the mean content is $C_0$. The inequality is strict for the first layers, whose content is near $kC_0$: this is below both $C_0$ and $kC_E$, where the strictly convex curve lies above the tangent. Hence
\begin{equation}
\Delta G=\int_0^{1-f_E}h(C_S^*)\,df_s+f_E\,h(C_E)-h(C_0)>0 .
\label{eq:drive}
\end{equation}
Homogenising the solid at $T_E$ would release $\Delta G$. For $C_0<kC_E$ the state of lowest energy is uniform $\alpha$, so the eutectic is retained by the ban on solid diffusion.

\subsection*{8. Numbers for a model Mg-9Al alloy}

The aluminium content is $C_0=9\,\%$ by mass. The other inputs are assumed parameters of a model alloy, so the results belong to the model: $k=0.4$, $C_E=33\,\%$, $T_m=920$ K and $T_E=710$ K.

The straight liquidus through these points has $m=(T_m-T_E)/C_E=6.36$ K per percent, so freezing starts at $T_L=862.7$ K. From \eqref{eq:fE},
\begin{equation}
f_E=\left(\frac{9}{33}\right)^{1/(1-0.4)}=0.115.
\end{equation}
So 11.5\,\% of the mass freezes as eutectic. By \eqref{eq:share} it carries 42.1\,\% of the aluminium. The primary phase starts at $kC_0=3.60\,\%$ aluminium and ends at $kC_E=13.2\,\%$, with a mean of 5.89\,\%.

Since $C_0$ is below $kC_E$, the lever rule predicts no eutectic. It ends freezing at a liquid content of $C_0/k=22.5\,\%$, which corresponds to 776.8 K. The two paths already differ above that temperature. At 800 K, \eqref{eq:fsT} gives $f_s=0.709$, while the lever rule gives 0.871.

For the ternary path, add an assumed 0.5\,\% of a substitutional solute $B$ with an assumed $k_B=0.2$. Follow the alloy until the aluminium content of the liquid has doubled, and assume that only $\alpha$ has formed by then. By \eqref{eq:scheil} this happens at $f_s=1-2^{1/(k-1)}=0.685$. Equation \eqref{eq:ternary} gives
\begin{equation}
\frac{C_B}{C_{B0}}=2^{(1-k_B)/(1-k)}=2.52,
\end{equation}
so the liquid contains 1.26\,\% of $B$. A trace of a fast interstitial with the same assumed ratio, $k_I=k_B$, would be enriched by the factor 2.21 at this solid fraction, according to \eqref{eq:lever}. The difference between the two factors comes from solid diffusion alone.

For your model alloy, then, the eutectic fraction is 11.5\,\% with aluminium locked in the solid, and zero with aluminium fully mixed in it.